# Epstein's theorem: gauge invariance and current conservation in Hartree–Fock and CASSCF, part 1

(Sections cited here and not found follow in the second part.)

A magnetic property computed with a variational wave function can depend on where the programmer puts the origin of the vector potential. The coupled Hartree–Fock proton shielding of hydrogen fluoride in the cc-pVDZ basis is 27.4 ppm with the gauge origin on fluorine and 62.1 ppm with it on hydrogen. The induced current can also have sources and sinks, although a stationary state cannot accumulate charge. Epstein's theorem locates both faults in the set of trial functions. It consists of two statements with different hypotheses, and a method can satisfy one and violate the other.

## Conventions

Atomic units are used, the electron charge is \(-1\), and the nuclei are fixed. The Hamiltonian is
\[
H[\mathbf A]=\sum_k \tfrac12\boldsymbol\pi_k^2+V,\qquad \boldsymbol\pi_k=\mathbf p_k+\mathbf A(\mathbf r_k),
\]
with \(V\) multiplicative in the coordinates. A spin Zeeman term depends on \(\nabla\times\mathbf A\), which a gauge change leaves alone, and is omitted. For a real smooth \(f\) with bounded gradient, let \(F=\sum_k f(\mathbf r_k)\) and \(U_\lambda=e^{-i\lambda F}\), which is unitary. The energy functional \(E[\Psi;\mathbf A]=\langle\Psi|H[\mathbf A]|\Psi\rangle/\langle\Psi|\Psi\rangle\) is made stationary on a trial set \(S[\mathbf A]\).

Expanding the square gives \(\delta H=\tfrac12\sum_k(\boldsymbol\pi_k\cdot\delta\mathbf A+\delta\mathbf A\cdot\boldsymbol\pi_k)\) to first order. The two terms are adjoints of each other, so for normalised \(\Psi\)
\[
\langle\delta H\rangle=\int \mathbf j\cdot\delta\mathbf A\,d^3r,\qquad \mathbf j(\mathbf r)=\mathrm{Re}\,\Big\langle\Psi\Big|\sum_k\delta(\mathbf r-\mathbf r_k)\,\boldsymbol\pi_k\Psi\Big\rangle .
\]
This \(\mathbf j\) is the particle current; the electric current is \(-\mathbf j\).

## The theorem

(a) If \(S[\mathbf A+\nabla f]=U_1S[\mathbf A]\), the stationary points at \(\mathbf A\) and at \(\mathbf A+\nabla f\) correspond one to one and have the same energy, density and current. For a set that does not depend on \(\mathbf A\) the hypothesis is closure under \(U_1\) and \(U_{-1}\).

(b) If \(\Psi\) is stationary on \(S[\mathbf A]\) and \(U_\lambda\Psi\in S[\mathbf A]\) for small \(\lambda\), then \(\langle[H,F]\rangle=0\) and \(\int\mathbf j\cdot\nabla f=0\). If this holds for every compactly supported \(f\), then \(\nabla\cdot\mathbf j=0\).

The proof rests on one operator identity. The product rule gives \(\mathbf p\,e^{-i\lambda f}\psi=e^{-i\lambda f}(\mathbf p-\lambda\nabla f)\psi\), since \(-i\nabla e^{-i\lambda f}=-\lambda(\nabla f)e^{-i\lambda f}\). Adding \(\mathbf A\), applying the relation twice, and using \([V,U_\lambda]=0\),
\[
U_\lambda^\dagger H[\mathbf A]U_\lambda=H[\mathbf A-\lambda\nabla f],\qquad H[\mathbf A+\lambda\nabla f]=U_\lambda H[\mathbf A]U_\lambda^\dagger. \tag{1}
\]
The second form is the first with \(\mathbf A\) replaced by \(\mathbf A+\lambda\nabla f\).

For (a), (1) gives \(E[U_1\Psi;\mathbf A+\nabla f]=E[\Psi;\mathbf A]\) for any \(\Psi\). The hypothesis makes \(U_1\) a bijection between curves \(\Psi(s)\) in \(S[\mathbf A]\) and curves in \(S[\mathbf A+\nabla f]\), and \(E(s)\) is the same function on both. Hence \(dE/ds\) vanishes on all curves through \(\Psi\) if and only if it vanishes on all curves through \(U_1\Psi\). The density is unchanged because \(|U_1\Psi|=|\Psi|\), and the current because \((\boldsymbol\pi+\nabla f)U_1\Psi=U_1\boldsymbol\pi\Psi\) and the phase cancels against \((U_1\Psi)^*\).

For (b), \(E[U_\lambda\Psi;\mathbf A]\) is differentiated at \(\lambda=0\) in two ways. Directly, \(e^{i\lambda F}He^{-i\lambda F}\) has derivative \(i(FH-HF)\). By (1), the derivative is that of \(\langle H[\mathbf A-\lambda\nabla f]\rangle\), with \(\delta\mathbf A=-\lambda\nabla f\). For any normalised \(\Psi\), optimised or not,
\[
\frac{dE[U_\lambda\Psi]}{d\lambda}\Big|_0=-i\langle[H,F]\rangle=-\int\mathbf j\cdot\nabla f=\int f\,\nabla\cdot\mathbf j, \tag{2}
\]
where the integration by parts assumes that \(f\mathbf j\) vanishes at infinity. If the curve lies in \(S\) and \(\Psi\) is stationary, the left side is zero. A function orthogonal to all compactly supported \(f\) vanishes, which gives \(\nabla\cdot\mathbf j=0\). A smaller family gives less: linear \(f\), which is what a shift of gauge origin uses, gives \(\int\mathbf j=0\) and nothing about the local divergence.

A fixed set closed under all \(U_\lambda\) satisfies both hypotheses. For a fixed set the chain rule gives \(\delta E_{\rm opt}=\int\mathbf j\cdot\delta\mathbf A\), because the change of \(\Psi\) contributes nothing at a stationary point, and (b) is then (a) differentiated with respect to \(\lambda\). If the set moves with \(\mathbf A\), or the energy is not stationary in all parameters, that link is lost. Gauge invariance \(E(\mathbf A+\lambda\nabla f)=E(\mathbf A)\) still gives \(\int\mathbf j^{\rm rel}\cdot\nabla f=0\) for the relaxed current \(\mathbf j^{\rm rel}=\delta E/\delta\mathbf A\), which then differs from \(\mathbf j\) by the response of the parameters times the energy gradient with respect to them.

A nonlocal potential with a field-independent kernel \(w(\mathbf r,\mathbf r')\) breaks (1), since \(U_1wU_1^\dagger\) has kernel \(e^{-if(\mathbf r)}w\,e^{if(\mathbf r')}\). Statement (a) is then not proved, whatever the trial set. Of (b), \(\langle[H,F]\rangle=0\) survives for a closed set, because the direct derivative of \(e^{i\lambda F}He^{-i\lambda F}\) does not use (1). But \([H,F]\) now contains the commutator of \(w\) with \(f\), so \(\int\mathbf j\cdot\nabla f=0\) no longer follows.

## Hartree–Fock in a complete basis

A determinant is linear in each row, and \(U_\lambda\) multiplies the row of electron \(k\) by \(e^{-i\lambda f(\mathbf r_k)}\), so \(U_\lambda\det|\varphi_p|=\det|e^{-i\lambda f}\varphi_p|\). The phase cancels in \(\langle\varphi_p|\varphi_q\rangle\) and does not act on spin, so orthonormality and the spin restriction survive. The set of closed-shell determinants is therefore closed, provided that the orbitals may be complex and the one-electron space is complete. Both (a) and (b) follow.

The orbital currents \(\mathbf j_p=\mathrm{Re}\,\varphi_p^*\boldsymbol\pi\varphi_p=\mathrm{Im}\,\varphi_p^*\nabla\varphi_p+\mathbf A|\varphi_p|^2\) are not covered, because multiplying one orbital by a phase is not a gauge transformation of the state. From \(\boldsymbol\pi^2\varphi=-\nabla^2\varphi-i(\nabla\cdot\mathbf A)\varphi-2i\mathbf A\cdot\nabla\varphi+A^2\varphi\),
\[
\mathrm{Im}\,\varphi^*\boldsymbol\pi^2\varphi=-\mathrm{Im}\,\varphi^*\nabla^2\varphi-(\nabla\cdot\mathbf A)|\varphi|^2-\mathbf A\cdot\nabla|\varphi|^2=-\nabla\cdot\mathbf j_\varphi .
\]
The canonical equation reads \(\tfrac12\boldsymbol\pi^2\varphi_p=(\varepsilon_p-v_{\rm loc})\varphi_p+\tfrac12\int P(\mathbf r,\mathbf r')\varphi_p(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'\), with \(P(\mathbf r,\mathbf r')=2\sum_q\varphi_q(\mathbf r)\varphi_q^*(\mathbf r')\) and \(v_{\rm loc}\) the nuclear plus Hartree potential. Multiplying by \(\varphi_p^*\), the local term is real, and
\[
\nabla\cdot\mathbf j_p=-\,\mathrm{Im}\int\frac{\varphi_p^*(\mathbf r)P(\mathbf r,\mathbf r')\varphi_p(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' . \tag{3}
\]
In the total \(2\sum_p\mathbf j_p\) the orbital factors add up to \(P(\mathbf r,\mathbf r')^*\), the numerator becomes the real quantity \(|P|^2\), and the source cancels.

## CASSCF in a complete basis

Let \(\Psi=\sum_Ic_I|I;\varphi\rangle\), with determinants \(I\) built from orthonormal orbitals \(\varphi\). Applying the determinant result term by term gives \(U_\lambda\Psi=\sum_Ic_I|I;e^{-i\lambda f}\varphi\rangle\): the same configuration list and coefficients with new orbitals. With complex coefficients and free complex orbitals in a complete space the set is closed, and (a) and (b) hold for a state-specific stationary point.

The same result can be written in the quantities a code already has. With spin-summed excitation operators \(E_{pq}\), \(\gamma_{pq}=\langle E_{pq}\rangle\) and \(\Gamma_{pqrs}=\langle E_{pq}E_{rs}-\delta_{qr}E_{ps}\rangle\), the energy is \(E=\sum h_{pq}\gamma_{pq}+\tfrac12\sum(pq|rs)\Gamma_{pqrs}\). Vary the orbitals at fixed \(c_I\). The conjugated orbitals appear once in \(h_{pq}\) and at positions \(p\) and \(r\) in \((pq|rs)\); the two positions contribute equally because \(\Gamma_{pqrs}=\Gamma_{rspq}\), which cancels the factor \(\tfrac12\). The unconjugated orbitals give the complex conjugate. Thus
\[
\delta E=2\,\mathrm{Re}\sum_p\langle\delta\varphi_p|G_p\rangle,\qquad G_p=\sum_q\gamma_{pq}\,h\varphi_q+\sum_{qrs}\Gamma_{pqrs}W_{rs}\varphi_q, \tag{4}
\]
where \(W_{rs}(\mathbf r)=\int\varphi_r^*(\mathbf r')\varphi_s(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'\). The generalized Fock matrix is \(\mathcal F_{tp}=\langle\varphi_t|G_p\rangle\). For \(\delta\varphi_p=\sum_t\varphi_t\kappa_{tp}\) with \(\kappa_{pt}=-\kappa_{tp}^*\), pairing the terms \(tp\) and \(pt\) gives \(\delta E=2\,\mathrm{Re}\sum_{t>p}\kappa_{tp}^*(\mathcal F-\mathcal F^\dagger)_{tp}\) plus diagonal phase terms, so \(\mathcal F-\mathcal F^\dagger\) is the orbital gradient. The gauge curve has \(\kappa=-i\lambda\mathsf f\) with the Hermitian matrix \(\mathsf f_{tp}=\langle\varphi_t|f|\varphi_p\rangle\), so \(\kappa^*_{tp}=i\lambda\mathsf f_{pt}\) and
\[
\int f\,\nabla\cdot\mathbf j=2\,\mathrm{Re}\,[\,i\,\mathrm{tr}(\mathsf f\mathcal F)]=i\,\mathrm{tr}\,[\mathsf f(\mathcal F-\mathcal F^\dagger)], \tag{5}
\]
using \(\mathrm{tr}(\mathsf f\mathcal F)^*=\mathrm{tr}(\mathsf f\mathcal F^\dagger)\). Every block of the gradient enters. The inactive–active, inactive–virtual and active–virtual blocks vanish by the generalized Brillouin condition. Inactive–inactive and virtual–virtual rotations change \(\Psi\) at most by a phase. An active–active rotation, including a diagonal phase, maps the complete active space into itself, so it is a variation of the \(c_I\), and its gradient vanishes by CI stationarity. In an MCSCF method with an incomplete configuration list the active–active block has to be optimised explicitly for (b) to hold.

In state-averaged CASSCF the stationary functional is \(\sum_nw_nE_n\). Equation (2) is linear in the state, so \(\sum_nw_n\nabla\cdot\mathbf j_n=0\), which does not require the divergence of a single root to vanish. In CASCI on canonical Hartree–Fock orbitals, the Fock operator transforms as in (1), because \(P\) acquires the factors \(e^{-if(\mathbf r)}\) and \(e^{if(\mathbf r')}\). If no orbital degeneracy straddles the boundaries of the active space, the orbitals become \(e^{-if}\varphi_p\) up to rotations within a class, the energy is unchanged, and (a) holds. The orbital gradient in (5) is not made to vanish, so (b) is not available.

## Finite bases

A finite set of square-integrable functions cannot be closed under even one origin shift. Suppose that multiplication by \(e^{-i\mathbf c\cdot\mathbf r}\), \(\mathbf c\ne0\), mapped the span into itself. As a linear map on a finite-dimensional complex space it would have an eigenvector, \((e^{-i\mathbf c\cdot\mathbf r}-\mu)\psi=0\). Then \(\psi\) vanishes off the planes \(\mathbf c\cdot\mathbf r=-\arg\mu \pmod{2\pi}\), which have measure zero, so \(\psi=0\), a contradiction.

The defect follows from (4). Let \(Q\) project onto the complement of the basis and split \(\delta\varphi_p=-i\lambda f\varphi_p\) into its parts inside and outside. The inside part is a rotation with \(\kappa=-i\lambda\mathsf f\) and contributes zero at convergence. The outside part leaves
\[
\int f\,\nabla\cdot\mathbf j=-2\,\mathrm{Im}\sum_p\langle Qf\varphi_p|QG_p\rangle ,
\]
a product of the part of \(f\varphi_p\) that the basis cannot represent and the residual of the orbital equations outside the basis.

For a uniform field \(\mathbf A_{\mathbf O}=\tfrac12\mathbf B\times(\mathbf r-\mathbf O)\), and a shift of origin gives \(\mathbf A_{\mathbf O+\mathbf d}=\mathbf A_{\mathbf O}+\mathbf c\), with \(\mathbf c=-\tfrac12\mathbf B\times\mathbf d=\nabla(\mathbf c\cdot\mathbf r)\). London orbitals \(\chi_\mu=e^{-i\mathbf A_{\mathbf O}(\mathbf R_\mu)\cdot\mathbf r}g_\mu\), with \(g_\mu\) centred at \(\mathbf R_\mu\), become \(e^{-i\mathbf c\cdot\mathbf r}\chi_\mu\) under the shift, which is hypothesis (a) for this \(f\). At a fixed origin their span is finite and not closed, so origin independence carries no guarantee of current conservation.

In a complete basis, Hartree–Fock and state-specific CASSCF satisfy both statements of the theorem, whereas a finite fixed basis cannot be closed under an origin shift, and London orbitals secure origin independence without guaranteeing current conservation. What remains is to derive the sum rules for the shielding and to test the results numerically on a lattice and in hydrogen fluoride.
